# The unscreened bremsstrahlung spectrum of an ultrarelativistic electron: verification in Python

```python
"""
Unscreened ultrarelativistic bremsstrahlung spectrum, result under test:
  omega dsigma/domega = 4 Z^2 alpha r_e^2 (1+x^2-2x/3) (ln(2 E E'/(m omega)) - 1/2)
E, E' : total electron energies before and after; omega = E-E'; x = E'/E;
m : electron mass; r_e : classical electron radius; Z : nuclear charge.
Internally hbar = c = m = 1 and cross sections are in units Z^2 alpha r_e^2.
The reference side is the two-diagram Dirac amplitude in a Coulomb field,
built from explicit spinors and integrated over all photon and electron angles.
a, b : electron momentum transverse to the photon, before and after.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# Dirac matrices in the standard representation
I2 = np.eye(2)
O2 = np.zeros((2, 2))
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
G0 = np.block([[I2, O2], [O2, -I2]]).astype(complex)
GV = [np.block([[O2, s], [-s, O2]]) for s in PAULI]


def slash_times(energy, px, py, pz, psi):
    return (energy * (G0 @ psi) - px * (GV[0] @ psi)
            - py * (GV[1] @ psi) - pz * (GV[2] @ psi))


def electron(energy, u):
    """Stereographic vector u = 2 p tan(theta/2) covers the whole sphere.
    Returns transverse momentum, energy - p_z, and dOmega/d^2u."""
    p = np.sqrt(energy**2 - 1)
    t2 = (u**2).sum(axis=0) / (4 * p**2)
    minus = 1 / (energy + p) + 2 * p * t2 / (1 + t2)
    return u / (1 + t2), minus, 1 / (p * (1 + t2))**2


def spinors(energy, perp, pz):
    result = []
    for s in range(2):
        basis = np.zeros((4, perp.shape[1]), complex)
        basis[s] = 1
        psi = slash_times(energy, perp[0], perp[1], pz, basis) + basis
        result.append(psi / np.sqrt(energy + 1))
    return result


def dirac_sum(E, Ep, a, a_minus, b, b_minus):
    """Half the sum over spins and polarizations of |J^0|^2."""
    w = E - Ep
    az, bz = E - a_minus, Ep - b_minus
    K = w * (G0 - GV[2])
    final = spinors(Ep, b, bz)
    total = np.zeros(a.shape[1])
    for u in spinors(E, a, az):
        v = G0 @ u
        inner = slash_times(Ep, b[0], b[1], bz, v) + K @ v + v
        for i in range(2):
            eps = -GV[i]
            y = eps @ u
            other = slash_times(E, a[0], a[1], az, y) - K @ y + y
            amp = (eps @ inner / (2 * w * b_minus)
                   - G0 @ other / (2 * w * a_minus))
            amp = G0 @ amp
            for uf in final:
                total += np.abs((uf.conj() * amp).sum(axis=0))**2
    return total / 2


def gauss(n, lo, hi):
    t, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (t + 1) / 2, w * (hi - lo) / 2


def tree_spectrum(E, x, nq=80, ns=44, nphi=14):
    """omega dsigma/domega from the full angular integral of the amplitude."""
    Ep = x * E
    w = E - Ep
    p, pp = np.sqrt(E**2 - 1), np.sqrt(Ep**2 - 1)
    s, ws = gauss(ns, 0, np.arcsinh(20 * p))
    lq, wq = gauss(nq, np.log(0.01 * w / (2 * E * Ep)), np.log(40 * p))
    phi = (np.arange(nphi) + 0.5) * np.pi / nphi
    S, Q, F = [g.ravel() for g in np.meshgrid(s, np.exp(lq), phi,
                                             indexing="ij")]
    W = (ws[:, None, None] * wq[None, :, None]
         * np.full(nphi, 2 * np.pi / nphi)[None, None, :]).ravel()
    r = np.sinh(S)
    measure = W * 2 * np.pi * r * np.cosh(S) * Q**2
    first = np.array([r, 0 * r])
    second = first + Q * np.array([np.cos(F), np.sin(F)])
    n1 = (1 + (first**2).sum(axis=0))**2
    n2 = (1 + (second**2).sum(axis=0))**2
    share = n2 / (n1 + n2)   # smooth partition between the two charts
    total = 0.0
    for ua, ub in ((first, second), (second, first)):
        a, am, ja = electron(E, ua)
        b, bm, jb = electron(Ep, ub)
        q2 = ((b - a)**2).sum(axis=0) + (am - bm)**2
        T = dirac_sum(E, Ep, a, am, b, bm)
        total += np.sum(measure * share * ja * jb * T / q2**2)
    return pp * w**2 / (4 * np.pi**2 * p) * total


def shape(x):
    return 1 + x**2 - 2 * x / 3


def limit_spectrum(E, x):
    return 4 * shape(x) * (np.log(2 * E * x / (1 - x)) - 0.5)


def vw_squares(a, b):
    A, B = 1 + (a**2).sum(axis=0), 1 + (b**2).sum(axis=0)
    return ((b / B - a / A)**2).sum(axis=0), (1 / B - 1 / A)**2


# Small-angle squared amplitude against Dirac spinors
E, Ep = 4000.0, 2000.0
w = E - Ep
delta = w / (2 * E * Ep)
point_errors = []
for step, tol in ((1.0, 1e-4), (3 * delta, 1e-2)):
    ua = np.array([[0.7], [0.2]])
    ub = ua + step * np.array([[0.6], [0.8]])
    a, am, _ = electron(E, ua)
    b, bm, _ = electron(Ep, ub)
    V2, W2 = vw_squares(a, b)
    formula = 8 * E * Ep / w**2 * ((E**2 + Ep**2) * V2 + w**2 * W2)
    err = abs(formula[0] / dirac_sum(E, Ep, a, am, b, bm)[0] - 1)
    point_errors.append(err)
    assert err < tol, (step, err)


# Integrals over a at fixed transverse momentum transfer
def L(t):
    q = np.sqrt(t)
    return 4 * np.arcsinh(q / 2) / (q * np.sqrt(t + 4))


y, wy = gauss(200, 0, 1)
phi = (np.arange(200) + 0.5) * 2 * np.pi / 200
R, F = np.meshgrid(y / (1 - y), phi, indexing="ij")
area = (wy / (1 - y)**2)[:, None] * R * 2 * np.pi / 200
avec = np.array([R * np.cos(F), R * np.sin(F)])
for q in (0.5, 1.3, 3.0):
    shift = np.array([q, 0.0])[:, None, None]
    V2, W2 = vw_squares(avec, avec + shift)
    t = q * q
    assert abs(np.sum(area * V2) - np.pi * ((2 + t) * L(t) - 2)) < 1e-5
    assert abs(np.sum(area * W2) - 2 * np.pi * (1 - L(t))) < 1e-5

# Hard-region integrals; the neglected terms are of order t0
t0 = 1e-4
hard = []
for func in (lambda t: (2 + t) * L(t) - 2, lambda t: 2 * (1 - L(t))):
    hard.append(quad(lambda v: func(np.exp(v)) * np.exp(-v),
                     np.log(t0), np.log(1e9), limit=200)[0])
hard_V = hard[0] + 2 / 3 * np.log(t0)
hard_W = hard[1] + 1 / 3 * np.log(t0)
assert abs(hard_V - 13 / 9) < 1e-3
assert abs(hard_W - 5 / 9) < 1e-3

# Direction averages at small momentum transfer
qs = 1e-4
for r in (0.3, 1.0, 2.5):
    a = np.array([np.full(200, r), np.zeros(200)])
    V2, W2 = vw_squares(a, a + qs * np.array([np.cos(phi), np.sin(phi)]))
    A = 1 + r * r
    assert abs(V2.mean() / qs**2 - (A**-2 - 2 * A**-3 + 2 * A**-4)) < 1e-6
    assert abs(W2.mean() / qs**2 - 2 * (A - 1) * A**-4) < 1e-6

# Soft-region integrals with q_z = d A, by quadrature in y = 1/A and ln t
d, q0 = 1e-8, 1.0
soft_V = soft_W = 0.0
for yi, wi in zip(y, wy):
    qz2 = (d / yi)**2
    v, wv = gauss(80, np.log(qz2) - 16, np.log(q0**2))
    t = np.exp(v)
    radial = np.sum(wv * t**2 / (t + qz2)**2)
    soft_V += wi * (1 - 2 * yi + 2 * yi**2) * radial
    soft_W += wi * 2 * (yi - yi**2) * radial
log_part = 2 * np.log(q0 / d) - 1
const_V = soft_V - 2 / 3 * log_part
const_W = soft_W - 1 / 3 * log_part
assert abs(const_V + 13 / 9) < 1e-3
assert abs(const_W + 5 / 9) < 1e-3

print("m = electron mass; S = (omega dsigma/domega)/(Z^2 alpha r_e^2)")
print(f"amplitude formula, relative error at q_perp = m: "
      f"{point_errors[0]:.1e}")
print(f"amplitude formula, relative error at q_perp = 3 delta: "
      f"{point_errors[1]:.1e}")
print(f"hard constants V, W: {hard_V:.4f}, {hard_W:.4f}")
print(f"soft constants V, W: {const_V:.4f}, {const_W:.4f}")

# Final spectrum against the full angular integral at high energy
print("Full angular integral against limit formula, E = 4000 m")
for x in (0.2, 0.5, 0.8):
    full, lim = tree_spectrum(4000.0, x), limit_spectrum(4000.0, x)
    print(f"x = {x:.1f}: S integral {full:.3f}, S formula {lim:.3f}")
    assert abs(full / lim - 1) < 1e-3, (x, full, lim)
coarse = tree_spectrum(4000.0, 0.5)
fine = tree_spectrum(4000.0, 0.5, 104, 56, 18)
print(f"relative change on a finer grid, x = 0.5: {fine / coarse - 1:.1e}")
assert abs(fine / coarse - 1) < 5e-4

print("Approach to the limit, x = 0.5")
deviations = []
for energy in (10.0, 100.0):
    full, lim = tree_spectrum(energy, 0.5), limit_spectrum(energy, 0.5)
    deviations.append(abs(lim / full - 1))
    print(f"E = {energy:.0f} m: S integral {full:.3f}, S formula {lim:.3f},"
          f" formula/integral - 1 = {100 * (lim / full - 1):.2f} %")
assert deviations[1] < deviations[0]

# Worked example: bare nucleus
Z, E_MeV = 6, 50.0
alpha = const.fine_structure
r_e = const.physical_constants["classical electron radius"][0]
m_MeV = const.physical_constants[
    "electron mass energy equivalent in MeV"][0]
compton = const.hbar / (const.m_e * const.c)
bohr = const.physical_constants["Bohr radius"][0]
unit_mb = Z**2 * alpha * r_e**2 / 1e-31
tf_radius = 0.5 * (3 * np.pi / 4)**(2 / 3) * bohr / Z**(1 / 3)
print(f"Example: bare nucleus Z = {Z}, E = {E_MeV:.0f} MeV")
print(f"electron mass: {m_MeV:.6f} MeV; E/m = {E_MeV / m_MeV:.3f}")
print(f"alpha = {alpha:.8f}; r_e = {r_e * 1e15:.6f} fm")
print(f"Z^2 alpha r_e^2 = {unit_mb:.4f} mb; (Z alpha)^2 = "
      f"{(Z * alpha)**2:.5f}")
print(f"Thomas-Fermi radius of the neutral atom: {tf_radius * 1e12:.2f} pm")
for w_MeV in (10.0, 25.0, 40.0):
    x = 1 - w_MeV / E_MeV
    energy = E_MeV / m_MeV
    ratio = 2 * energy * x / (1 - x)
    lim = limit_spectrum(energy, x)
    full = tree_spectrum(energy, x)
    assert abs(lim / full - 1) < 0.03, (w_MeV, lim, full)
    print(f"omega = {w_MeV:.0f} MeV: x = {x:.2f}, 1+x^2-2x/3 = "
          f"{shape(x):.5f}")
    print(f"  2EE'/(m omega) = {ratio:.3f}, logarithm = "
          f"{np.log(ratio):.4f}")
    print(f"  longitudinal length 2EE'/(m^2 omega) = "
          f"{ratio * compton * 1e12:.2f} pm")
    print(f"  S formula = {lim:.4f}, omega dsigma/domega = "
          f"{lim * unit_mb:.3f} mb")
    print(f"  dsigma/domega formula = {lim * unit_mb / w_MeV:.4f} mb/MeV")
    print(f"  dsigma/domega full tree = {full * unit_mb / w_MeV:.4f} mb/MeV")

print("checks complete")
```

Printed output:

```
m = electron mass; S = (omega dsigma/domega)/(Z^2 alpha r_e^2)
amplitude formula, relative error at q_perp = m: 2.4e-07
amplitude formula, relative error at q_perp = 3 delta: 1.0e-04
hard constants V, W: 1.4445, 0.5556
soft constants V, W: -1.4444, -0.5556
Full angular integral against limit formula, E = 4000 m
x = 0.2: S integral 25.752, S formula 25.753
x = 0.5: S integral 31.120, S formula 31.120
x = 0.8: S integral 43.707, S formula 43.707
relative change on a finer grid, x = 0.5: 7.5e-08
Approach to the limit, x = 0.5
E = 10 m: S integral 8.861, S formula 9.151, formula/integral - 1 = 3.28 %
E = 100 m: S integral 17.580, S formula 17.594, formula/integral - 1 = 0.08 %
Example: bare nucleus Z = 6, E = 50 MeV
electron mass: 0.510999 MeV; E/m = 97.848
alpha = 0.00729735; r_e = 2.817940 fm
Z^2 alpha r_e^2 = 20.8608 mb; (Z alpha)^2 = 0.00192
Thomas-Fermi radius of the neutral atom: 25.78 pm
omega = 10 MeV: x = 0.80, 1+x^2-2x/3 = 1.10667
  2EE'/(m omega) = 782.780, logarithm = 6.6629
  longitudinal length 2EE'/(m^2 omega) = 302.28 pm
  S formula = 27.2809, omega dsigma/domega = 569.102 mb
  dsigma/domega formula = 56.9102 mb/MeV
  dsigma/domega full tree = 56.8939 mb/MeV
omega = 25 MeV: x = 0.50, 1+x^2-2x/3 = 0.91667
  2EE'/(m omega) = 195.695, logarithm = 5.2766
  longitudinal length 2EE'/(m^2 omega) = 75.57 pm
  S formula = 17.5140, omega dsigma/domega = 365.357 mb
  dsigma/domega formula = 14.6143 mb/MeV
  dsigma/domega full tree = 14.6024 mb/MeV
omega = 40 MeV: x = 0.20, 1+x^2-2x/3 = 0.90667
  2EE'/(m omega) = 48.924, logarithm = 3.8903
  longitudinal length 2EE'/(m^2 omega) = 18.89 pm
  S formula = 12.2954, omega dsigma/domega = 256.491 mb
  dsigma/domega formula = 6.4123 mb/MeV
  dsigma/domega full tree = 6.3887 mb/MeV
checks complete
```
